# Remote Coulomb Scattering in a Two-Dimensional Channel: Distance and Static Screening: test program

```python
# Remote Coulomb scattering in an ideal two-dimensional electron sheet.
# Result under test (Gaussian units), for a charge +Z e at height d in the oxide:
#   A <k'|U|k> = -exp(-i q.R) (2 pi Z e^2 / kbar) exp(-q d) / (q + q_s),
#   q_s = (2 pi e^2 / kbar) dn/dmu,   kbar = (kappa_s + kappa_ox) / 2.
# A: area, q = k'-k, R: in-plane position of the charge, n: electron density,
# mu: chemical potential. Internal units: nm, eV, s; e^2 is in eV nm.
# The semiconductor fills z < 0, the oxide z > 0, and the sheet is at z = 0.
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, jv, yv, ai_zeros

PI = np.pi
E2 = sc.e / (4 * PI * sc.epsilon_0) * 1e9          # e^2, eV nm
HB2 = sc.hbar**2 / sc.m_e / sc.e * 1e18            # hbar^2/m0, eV nm^2
HBAR = sc.hbar / sc.e                              # eV s
TEMP = 300.0
KT = sc.k * TEMP / sc.e

# Rough typical material values and chosen round densities
K_S, K_OX, K_HIGH = 11.7, 3.9, 20.0
M_REL, MZ_REL, G = 0.19, 0.916, 4
N_E, N_FIX, N_DEP = 0.05, 0.01, 0.01               # nm^-2
DIST, T_HIGH = 1.0, 3.0                            # nm
KBAR = (K_S + K_OX) / 2
H2M = HB2 / M_REL                                  # hbar^2/m
DOS = G / (2 * PI * H2M)
KF = np.sqrt(4 * PI * N_E / G)
EF = H2M * KF**2 / 2


def chem_pot(kt):
    return kt * np.log(np.expm1(N_E / (DOS * kt)))


MU = chem_pot(KT)
DN_DMU = DOS * (1 - np.exp(-N_E / (DOS * KT)))
QS = 2 * PI * E2 / KBAR * DN_DMU
QS0 = 2 * PI * E2 / KBAR * DOS


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def minus_df(energy, mu, kt):
    f = expit((mu - energy) / kt)
    return f * (1 - f) / kt


def u_model(q, d=DIST, qs=QS):
    """Screened scattering amplitude for Z = 1, eV nm^2."""
    return -2 * PI * E2 / KBAR * np.exp(-q * d) / (q + qs)


THETA = gauss(0, PI, 80)
UNIT = gauss(0, 1, 200)


def rate(k, amplitude, angles=THETA):
    """Golden-rule momentum relaxation rate, 1/s."""
    th, w = angles
    q = 2 * np.atleast_1d(k)[:, None] * np.sin(th / 2)
    total = (amplitude(q)**2 * (1 - np.cos(th))) @ w
    return N_FIX / (PI * H2M * HBAR) * total


def mean_tau(amplitude):
    en, w = gauss(0, MU + 30 * KT, 200)
    weight = w * en * minus_df(en, MU, KT)
    tau = 1 / rate(np.sqrt(2 * en / H2M), amplitude)
    return np.sum(weight * tau) / np.sum(weight)


def to_mobility(tau):
    return sc.e * tau / (M_REL * sc.m_e) * 1e4     # cm^2/(V s)


def mobility(amplitude):
    return to_mobility(mean_tau(amplitude))


def polarization(q, mu=MU, kt=KT):
    """Thermal average of the zero-temperature static response."""
    u, w = UNIT
    eh = (H2M * np.asarray(q, float)**2 / 8)[..., None]
    loss = (2 * eh * u**2 * minus_df(eh * (1 - u**2), mu, kt)) @ w
    return DOS * (expit(mu / kt) - loss)


def polarization_sum(q, mu, kt, step, kmax):
    """Static response from its perturbation-theory definition."""
    k = np.arange(-kmax + step / 2, kmax, step)
    kx, ky = k[:, None], k[None, :]
    low = H2M / 2 * ((kx - q / 2)**2 + ky**2)
    high = H2M / 2 * ((kx + q / 2)**2 + ky**2)
    num = expit((mu - low) / kt) - expit((mu - high) / kt)
    return G * step**2 / (4 * PI**2) * np.sum(num / (H2M * kx * q))


# Density response: definition against thermal and zero-temperature formulas
for q in (0.3, 1.0):
    ref = polarization_sum(q, MU, KT, 0.01, 3.0)
    assert abs(ref / polarization(q) - 1) < 1e-4
kt_low = sc.k * 10 / sc.e
mu_low = chem_pot(kt_low)
for ratio in (0.8, 3.0):
    ref = polarization_sum(ratio * KF, mu_low, kt_low, 0.0025, 1.2)
    cold = DOS * (1 - np.sqrt(max(0, 1 - 4 / ratio**2)))
    assert abs(ref / polarization(ratio * KF, mu_low, kt_low) - 1) < 1e-3
    assert abs(ref / cold - 1) < 5e-3              # residual heat at 10 K
en, w_en = gauss(0, MU + 35 * KT, 200)
dens = [DOS * np.sum(w_en * expit((m - en) / KT))
        for m in (MU - 1e-4, MU, MU + 1e-4)]
assert abs(dens[1] / N_E - 1) < 1e-6
assert abs((dens[2] - dens[0]) / 2e-4 / DN_DMU - 1) < 1e-5


# Finite-volume solution of Poisson's equation, including a responding sheet
def layer_grid(q, d, k_high, t_high):
    h = 0.01
    below = int(round(16 / q / h))
    above = int(round((d + min(t_high, 16 / q)) / h))
    z = h * np.arange(-below, above + 1)
    mid = (z[1:] + z[:-1]) / 2
    kappa = np.where(mid < 0, K_S, np.where(mid < d, K_OX, k_high))
    return z, kappa, below, below + int(round(d / h))


def solve_poisson(q, z, kappa, source, i_sheet, response=0.0):
    h = z[1] - z[0]
    a = kappa / h
    band = np.zeros((3, len(z) - 2))
    band[1] = a[:-1] + a[1:] + q**2 * h * (kappa[:-1] + kappa[1:]) / 2
    band[1, i_sheet - 1] += 4 * PI * E2 * response
    band[0, 1:] = -a[1:-1]
    band[2, :-1] = -a[1:-1]
    v = np.zeros(len(z))
    v[1:-1] = solve_banded((1, 1), band, 4 * PI * E2 * source[1:-1])
    return v


for q in (0.2, 0.8):
    found = []
    for d in (1.0, 2.0):
        z, kappa, i0, i_d = layer_grid(q, d, K_OX, np.inf)
        source = np.zeros(len(z))
        source[i_d] = 1
        bare = solve_poisson(q, z, kappa, source, i0)[i0]
        full = solve_poisson(q, z, kappa, source, i0, DN_DMU)[i0]
        assert abs(bare / -u_model(q, d, 0.0) - 1) < 1e-4
        assert abs(full / -u_model(q, d) - 1) < 1e-4
        found.append(full)
    assert abs(found[1] / found[0] / np.exp(-q) - 1) < 1e-4


# Real-space potential, its tail, and its plane-wave matrix element
LAG_X, LAG_W = np.polynomial.laguerre.laggauss(40)


def u_real(r):
    total = np.zeros_like(np.asarray(r, float))
    for x, w in zip(LAG_X, LAG_W):
        height = DIST + x / QS
        total += w * height / (height**2 + r**2)**1.5
    return -E2 / KBAR / QS * total


tail = -E2 / KBAR * (DIST + 1 / QS) / (QS * 300.0**3)
assert abs(u_real(300.0) / tail - 1) < 1e-3
side, cell = 200.0, 0.5
xy = np.arange(-side / 2 + cell / 2, side / 2, cell)
x, y = xy[:, None], xy[None, :]
qx, qy = 2 * PI / side * 13, 2 * PI / side * 5
rx, ry = 7.3, -4.1
radius = np.sqrt((x - rx)**2 + (y - ry)**2)
element = np.sum(u_real(radius) * np.exp(-1j * (qx * x + qy * y))) * cell**2
target = np.exp(-1j * (qx * rx + qy * ry)) * u_model(np.hypot(qx, qy))
assert abs(element - target) < 2e-3 * abs(target)  # tail cut by finite box

# Uncorrelated positions: cross terms average to zero
rng = np.random.default_rng(7)
pos = rng.random((4000, 50, 2))
phase = np.exp(-2j * PI * (3 * pos[..., 0] + pos[..., 1])).sum(axis=1)
assert abs(np.mean(abs(phase)**2) / 50 - 1) < 0.08  # five standard errors


# Partial-wave scattering, without the Born approximation
def partial_wave_rate(k, charge):
    h, steps = 0.04, 2000
    r = 1e-3 + h / 2 * np.arange(2 * steps + 1)
    order = np.arange(26)[:, None]
    bj, by = jv(order, k * r), yv(order, k * r)
    strength = -PI / 2 * r * 2 * charge * u_real(r) / H2M

    def slope(i, delta):
        wave = bj[:, i] * np.cos(delta) - by[:, i] * np.sin(delta)
        return strength[i] * wave**2

    delta = np.zeros(26)
    for j in range(0, 2 * steps, 2):
        s1 = slope(j, delta)
        s2 = slope(j + 1, delta + h / 2 * s1)
        s3 = slope(j + 1, delta + h / 2 * s2)
        s4 = slope(j + 2, delta + h * s3)
        delta = delta + h / 6 * (s1 + 2 * s2 + 2 * s3 + s4)
    cross = 4 / k * np.sum(np.sin(np.diff(delta))**2)
    return N_FIX * H2M * k / HBAR * cross


born = rate(KF, u_model)[0]
weak = (partial_wave_rate(KF, 0.01) + partial_wave_rate(KF, -0.01)) / 2
assert abs(weak / (1e-4 * born) - 1) < 3e-3
attract = partial_wave_rate(KF, 1.0) / born
repel = partial_wave_rate(KF, -1.0) / born

# Conductivity summed on a Cartesian momentum grid
tau_mean = mean_tau(u_model)
step = 0.02
k1 = np.arange(step / 2, 2.4, step)
kx, ky = [a.ravel() for a in np.meshgrid(k1, k1)]
kk = np.hypot(kx, ky)
tau_grid = np.sum(H2M * kx**2 * minus_df(H2M * kk**2 / 2, MU, KT)
                  / rate(kk, u_model)) * G * step**2 / PI**2 / N_E
assert abs(tau_grid / tau_mean - 1) < 1e-3

# Cubic distance law in the degenerate, distant limit
far = 400.0
far_rate = rate(KF, lambda q: u_model(q, far, QS0), gauss(0, PI, 600))[0]
far_law = PI * H2M * N_FIX / (2 * G**2 * HBAR * KF**3 * far**3)
assert abs(far_rate / far_law - 1) < 0.01          # first correction 3/(q_s d)


# Layered oxide, metal gate, and Fang-Howard channel thickness
def stack_kernels(q, k_high, t_high, b):
    c, s = np.cosh(q * DIST), np.sinh(q * DIST)
    yh = k_high / np.tanh(q * t_high)
    up = K_OX * (yh * c + K_OX * s) / (K_OX * c + yh * s)
    down = K_OX * (K_S * c + K_OX * s) / (K_OX * c + K_S * s)
    ext = 4 * PI * E2 / q / (yh + down) * K_OX / (K_OX * c + K_S * s)
    x = q / b
    f1 = 1 / (1 + x)**3
    f2 = (8 + 9 * x + 3 * x**2) / (8 * (1 + x)**3)
    reflect = (K_S - up) / (K_S + up)
    return ext * f1, 2 * PI * E2 / (K_S * q) * (f2 + reflect * f1**2)


B_FH = (48 * PI * MZ_REL * E2 * (N_DEP + 11 * N_E / 32) / (K_S * HB2))**(1 / 3)


def variational_energy(b):
    z = np.linspace(0, 40, 8001)
    env2 = b**3 / 2 * z**2 * np.exp(-b * z)
    grad2 = b**3 / 2 * (1 - b * z / 2)**2 * np.exp(-b * z)
    beyond = np.exp(-b * z) * (1 + b * z + (b * z)**2 / 2)
    kinetic = HB2 / (2 * MZ_REL) * simpson(grad2, x=z)
    field = N_DEP * simpson(z * env2, x=z) + N_E / 2 * simpson(beyond**2, x=z)
    return kinetic + 4 * PI * E2 / K_S * field


best = minimize_scalar(variational_energy, bounds=(0.5, 5), method="bounded",
                       options={"xatol": 1e-8}).x
assert abs(best / B_FH - 1) < 1e-4

for q in (0.3, 0.8):
    for t_high in (np.inf, T_HIGH):
        z, kappa, i0, i_d = layer_grid(q, DIST, K_HIGH, t_high)
        point, sheet = np.zeros(len(z)), np.zeros(len(z))
        point[i_d], sheet[i0] = 1, 1
        zs = np.minimum(z, 0)
        cloud = 0.01 * B_FH**3 / 2 * zs**2 * np.exp(B_FH * zs)
        for b, profile in ((np.inf, sheet), (B_FH, cloud)):
            ext, own = stack_kernels(q, K_HIGH, t_high, b)
            num_ext = profile @ solve_poisson(q, z, kappa, point, i0)
            num_own = profile @ solve_poisson(q, z, kappa, profile, i0)
            assert abs(num_ext / ext - 1) < 3e-4
            assert abs(num_own / own - 1) < 3e-4


def stack_amplitude(k_high, t_high, b, response):
    def amplitude(q):
        ext, own = stack_kernels(q, k_high, t_high, b)
        return -ext / (1 + own * response(q))
    return amplitude


def constant(q):
    return DN_DMU


def hubbard(q):
    return DN_DMU * (1 - q / (G * np.sqrt(q**2 + KF**2)))


# Subband occupation in a triangular well with the mean channel field
FORCE = 4 * PI * E2 * (N_DEP + N_E / 2) / K_S      # eV/nm
ROOTS = -ai_zeros(6)[0]


def well_levels(mz):
    return ROOTS * (HB2 / (2 * mz) * FORCE**2)**(1 / 3)


grid_z = 0.02 * np.arange(1, 1500)
hop = HB2 / (2 * MZ_REL) / 0.02**2
check = eigh_tridiagonal(2 * hop + FORCE * grid_z, -hop * np.ones(1498),
                         select="i", select_range=(0, 1))[0]
assert np.allclose(check, well_levels(MZ_REL)[:2], rtol=1e-3)
lev_a, lev_b = well_levels(MZ_REL), well_levels(M_REL)
dos_b = 8 * np.sqrt(M_REL * MZ_REL) / (2 * PI * HB2)


def populations(mu):
    return (DOS * KT * np.logaddexp(0, (mu - lev_a) / KT),
            dos_b * KT * np.logaddexp(0, (mu - lev_b) / KT))


mu_well = brentq(lambda m: sum(p.sum() for p in populations(m)) - N_E, -1, 1)
lowest = populations(mu_well)[0][0] / N_E


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("temperature", TEMP, "K")
print(f"kappa Si, SiO2, HfO2: {K_S}, {K_OX}, {K_HIGH}")
show("mean kappa", KBAR)
print(f"in-plane mass, normal mass: {M_REL}, {MZ_REL} m0")
show("degeneracy g", G)
show("electron density", N_E * 1e14, "cm^-2")
show("fixed charge density, Z=1", N_FIX * 1e14, "cm^-2")
show("depletion density", N_DEP * 1e14, "cm^-2")
print(f"distance d, HfO2 thickness: {DIST}, {T_HIGH} nm")
show("e^2", E2, "eV nm", ".6g")
show("hbar^2/m", H2M, "eV nm^2", ".5g")
show("k_F", KF, "nm^-1")
show("Fermi energy at 0 K", EF * 1e3, "meV")
show("kT", KT * 1e3, "meV")
show("chemical potential at 300 K", MU * 1e3, "meV")
show("q_s at 0 K", QS0, "nm^-1")
show("q_s at 300 K", QS, "nm^-1")
print("q/k_F, q (nm^-1), exp(-qd), bare U, screened U (eV nm^2)")
for ratio in (0.5, 1.0, 2.0):
    q = ratio * KF
    print(f"  {ratio:.1f}  {q:.4f}  {np.exp(-q * DIST):.4f}  "
          f"{u_model(q, DIST, 0.0):.4f}  {u_model(q):.4f}")
show("screened U at k_F", u_model(KF) * sc.e * 1e7 * 1e-14, "erg cm^2")
show("screened U(r=0)", u_real(0.0) * 1e3, "meV")
show("rate at k_F, 300 K screening", born, "s^-1")
show("mean relaxation time", tau_mean * 1e15, "fs")
base = to_mobility(tau_mean)
print("Mobility from this scattering alone, cm^2/(V s)")
show("  basic model", base)
show("  no screening", mobility(lambda q: u_model(q, DIST, 0.0)))
cold_rate = rate(KF, lambda q: u_model(q, DIST, QS0))[0]
show("  degenerate limit, 0 K", to_mobility(1 / cold_rate))
for d in (0.5, 2.0, 4.0, 10.0):
    here = mobility(lambda q: u_model(q, d))
    more = mobility(lambda q: u_model(q, d * 1.01))
    power = np.log(more / here) / np.log(1.01)
    print(f"  d = {d} nm: {here:.4g}; local power of d: {power:.2f}")
print("Neglected effects: mobility, cm^2/(V s)")
cases = (
    ("q-dependent response", K_OX, np.inf, np.inf, polarization),
    ("Hubbard local field", K_OX, np.inf, np.inf, hubbard),
    ("thick HfO2, no gate", K_HIGH, np.inf, np.inf, constant),
    ("HfO2 and metal gate", K_HIGH, T_HIGH, np.inf, constant),
    ("channel thickness", K_OX, np.inf, B_FH, constant),
    ("thickness, HfO2, gate, q-response", K_HIGH, T_HIGH, B_FH, polarization),
)
for name, k_high, t_high, b, response in cases:
    show("  " + name, mobility(stack_amplitude(k_high, t_high, b, response)))
show("mean depth of channel electrons", 3 / B_FH, "nm")
show("full/Born rate at k_F, attractive", attract)
show("full/Born rate at k_F, repulsive", repel)
show("k_F times mean free path", H2M * KF**2 / (HBAR * born))
show("lowest-subband share at 300 K", lowest * 100, "%")
show("SiO2 field", 4 * PI * E2 * (N_E + N_DEP) / K_OX * 10, "MV/cm")
show("distant-law ratio at d = 400 nm, 0 K", far_rate / far_law)
print("done: every assertion held")
```

Printed output:

```
temperature: 300 K
kappa Si, SiO2, HfO2: 11.7, 3.9, 20.0
mean kappa: 7.8
in-plane mass, normal mass: 0.19, 0.916 m0
degeneracy g: 4
electron density: 5e+12 cm^-2
fixed charge density, Z=1: 1e+12 cm^-2
depletion density: 1e+12 cm^-2
distance d, HfO2 thickness: 1.0, 3.0 nm
e^2: 1.43996 eV nm
hbar^2/m: 0.40105 eV nm^2
k_F: 0.3963 nm^-1
Fermi energy at 0 K: 31.5 meV
kT: 25.85 meV
chemical potential at 300 K: 22.44 meV
q_s at 0 K: 1.841 nm^-1
q_s at 300 K: 1.297 nm^-1
q/k_F, q (nm^-1), exp(-qd), bare U, screened U (eV nm^2)
  0.5  0.1982  0.8202  -4.8011  -0.6364
  1.0  0.3963  0.6728  -1.9690  -0.4609
  2.0  0.7927  0.4526  -0.6624  -0.2513
screened U at k_F: -7.385e-27 erg cm^2
screened U(r=0): -65.42 meV
rate at k_F, 300 K screening: 3.837e+12 s^-1
mean relaxation time: 647.9 fs
Mobility from this scattering alone, cm^2/(V s)
  basic model: 5997
  no screening: 479.4
  degenerate limit, 0 K: 4013
  d = 0.5 nm: 2402; local power of d: 0.96
  d = 2.0 nm: 2.679e+04; local power of d: 2.51
  d = 4.0 nm: 1.684e+05; local power of d: 2.72
  d = 10.0 nm: 2.135e+06; local power of d: 2.83
Neglected effects: mobility, cm^2/(V s)
  q-dependent response: 3787
  Hubbard local field: 4545
  thick HfO2, no gate: 4e+04
  HfO2 and metal gate: 4.594e+04
  channel thickness: 1.862e+04
  thickness, HfO2, gate, q-response: 1.315e+05
mean depth of channel electrons: 1.645 nm
full/Born rate at k_F, attractive: 0.9306
full/Born rate at k_F, repulsive: 0.7893
k_F times mean free path: 24.94
lowest-subband share at 300 K: 72.92 %
SiO2 field: 2.784 MV/cm
distant-law ratio at d = 400 nm, 0 K: 0.996
done: every assertion held
```
